# Hall Factor for Polar-Optical Phonon Scattering from the Weak-Field Ladder

## Problem

Electrons of charge $-e$ and density $n$ occupy a parabolic, isotropic, nondegenerate band of mass $m$. They are scattered by dispersionless polar-optical phonons of energy $\hbar\omega$, which stay in equilibrium at temperature $T$ and are not screened. The Hall factor $r$ is defined by $R_H=\mathcal E_y/(j_xB_z)=-r/(ne)$ in the limit of weak magnetic field. Let $\theta=\hbar\omega/k_B$ and $t=T/\theta$.

1. Derive the equation that couples energies differing by $\hbar\omega$, and express $r$ through its solution.
2. Show that $r\to1$ as $t\to0$, with the leading correction, and find the limit for $t\to\infty$.
3. Show that $r$ has a maximum between these limits, locate it and explain its size.
4. Estimate $r$ for electrons in cubic SiC at 600 K, and size the effects that the model omits.

## Solution

### The transport equation

Let $\mathbf F=-e\boldsymbol{\mathcal E}$, let $\mathbf B$ lie along $z$, and write

$$f=f_0+\frac{f_0}{k_BT}\,\mathbf v\cdot\mathbf G(E),\qquad f_0\propto e^{-E/k_BT}.$$

To first order in $\mathbf F$, the electric term of the Boltzmann equation is $-f_0\,\mathbf v\cdot\mathbf F/k_BT$. The magnetic force is perpendicular to $\mathbf v$, so it does not act on functions of energy. It acts on the factor $\mathbf v$ and gives

$$-\frac{e}{m}\frac{f_0}{k_BT}(\mathbf v\times\mathbf B)\cdot\mathbf G=-\frac{e}{m}\frac{f_0}{k_BT}\,\mathbf v\cdot(\mathbf B\times\mathbf G).$$

Detailed balance, $S(\mathbf k',\mathbf k)f_0(E')=S(\mathbf k,\mathbf k')f_0(E)$, takes a common $f_0/k_BT$ out of the collision term. Hence

$$\mathbf v\cdot\mathbf F+\frac em\mathbf v\cdot(\mathbf B\times\mathbf G)=\sum_{\mathbf k'}S(\mathbf k,\mathbf k')\left[\mathbf v\cdot\mathbf G(E)-\mathbf v'\cdot\mathbf G(E')\right].$$

By isotropy, the sum over directions of $\mathbf v'$ leaves a vector along $\mathbf v$. The right side is therefore $\mathbf v\cdot L\mathbf G$, where $L$ acts on energy alone. For $G_-=G_x-iG_y$ the product $\hat{\mathbf z}\times\mathbf G$ becomes $-iG_-$. Setting $G_-=F_-\varphi$ and $\omega_c=eB/m$,

$$(L+i\omega_c)\varphi=1 .$$

### The ladder

Let $x=E/\hbar\omega$ and let $N=1/(e^{1/t}-1)$ be the phonon occupation. With $q=|\mathbf k'-\mathbf k|$ and volume $V$, the golden rule gives

$$S=\frac{2\pi}{\hbar}\frac{M^2}{Vq^2}\left[N\delta(E'-E-\hbar\omega)+(N+1)\delta(E'-E+\hbar\omega)\right],$$

$$M^2=\frac{e^2\hbar\omega}{2\varepsilon_0}\left(\frac1{\varepsilon_\infty}-\frac1{\varepsilon_s}\right).$$

For final energy $x'$ and scattering cosine $\mu$,

$$q^2=2kk'(a-\mu),\qquad a=\frac{x+x'}{2\sqrt{xx'}}.$$

The angular integrals are

$$\int_{-1}^1\frac{d\mu}{a-\mu}=2\Lambda,\qquad \int_{-1}^1\frac{\mu\,d\mu}{a-\mu}=2a\Lambda-2,\qquad \Lambda=\ln\frac{\sqrt{x'}+\sqrt x}{|\sqrt{x'}-\sqrt x|}.$$

For $x'=x+1$ the denominator is $1/(\sqrt{x+1}+\sqrt x)$, so $\Lambda_+=2\,\mathrm{arsinh}\sqrt x$. For $x'=x-1$, likewise, $\Lambda_-=2\,\mathrm{arsinh}\sqrt{x-1}$.

The density of final states for one spin is $mk'/(2\pi^2\hbar^2)$. The total absorption rate is then

$$\frac{2\pi}{\hbar}M^2N\,\frac{mk'}{2\pi^2\hbar^2}\,\frac12\,\frac{2\Lambda_+}{2kk'}=\frac{M^2Nm\Lambda_+}{2\pi\hbar^3k}=\alpha\omega N\frac{\Lambda_+}{\sqrt x},$$

where $k=\sqrt{2m\omega x/\hbar}$ and

$$\alpha=\frac{e^2}{4\pi\varepsilon_0\hbar}\sqrt{\frac{m}{2\hbar\omega}}\left(\frac1{\varepsilon_\infty}-\frac1{\varepsilon_s}\right)$$

is the Fröhlich constant. From here on rates are in units of $\alpha\omega N$ and $\varphi$ is in units of $1/(\alpha\omega N)$.

In-scattering carries the extra factor $(v'/v)\mu$. It replaces $\Lambda$ by $\sqrt{x'/x}\,(a\Lambda-1)=\frac{x+x'}{2x}\Lambda-\sqrt{x'/x}$. With $(N+1)/N=e^{1/t}$,

$$W_+=\frac{\Lambda_+}{\sqrt x},\qquad A_+=\frac1{\sqrt x}\left[\left(1+\frac1{2x}\right)\Lambda_+-\sqrt{\frac{x+1}{x}}\right],$$

$$W_-=e^{1/t}\frac{\Lambda_-}{\sqrt x},\qquad A_-=\frac{e^{1/t}}{\sqrt x}\left[\left(1-\frac1{2x}\right)\Lambda_--\sqrt{\frac{x-1}{x}}\right].$$

The last two vanish for $x<1$, where emission is impossible. The ladder is

$$(W_++W_-)\varphi(x)-A_+\varphi(x+1)-A_-\varphi(x-1)+i\omega_c\varphi(x)=1 .$$

### The Hall factor as a variance

The drift velocity is $\langle\mathbf G\rangle/m$, where $\langle\cdot\rangle$ is the normalized average with weight $w(x)=x^{3/2}e^{-x/t}$: a factor $\sqrt x$ comes from the density of states and $x$ from $v^2$. With $s=\langle\varphi\rangle$, this gives $j_-=(ne^2/m)s\,\mathcal E_-$.

For weak field put $\varphi=\varphi_1-i\omega_c\varphi_2$. Comparing powers of $\omega_c$,

$$L\varphi_1=1,\qquad L\varphi_2=\varphi_1 .$$

For a current along $x$, $\mathcal E_x-i\mathcal E_y=(m j/ne^2)\,s^*/|s|^2$. The imaginary part gives, to first order in $B$,

$$\mathcal E_y=-\frac{mj}{ne^2}\,\omega_c\frac{\langle\varphi_2\rangle}{\langle\varphi_1\rangle^2}=-\frac{jB}{ne}\frac{\langle\varphi_2\rangle}{\langle\varphi_1\rangle^2},\qquad r=\frac{\langle\varphi_2\rangle}{\langle\varphi_1\rangle^2}.$$

The second ladder need not be solved. The couplings satisfy

$$w(x)A_+(x)=e^{-x/t}\left[\left(x+\tfrac12\right)\Lambda_+(x)-\sqrt{x(x+1)}\right]=w(x+1)A_-(x+1),$$

because $\Lambda_-(x+1)=\Lambda_+(x)$ and the factor $e^{1/t}$ cancels the extra Boltzmann factor. Thus $L$ is self-adjoint under the weight, and $\langle\varphi_2\rangle=\langle\varphi_2L\varphi_1\rangle=\langle\varphi_1L\varphi_2\rangle=\langle\varphi_1^2\rangle$. Therefore

$$r=\frac{\langle\varphi_1^2\rangle}{\langle\varphi_1\rangle^2}=1+\frac{\mathrm{var}(\varphi_1)}{\langle\varphi_1\rangle^2}\ \ge 1 .$$

The Hall factor measures how unequal the effective relaxation times are. Below, $\varphi$ means $\varphi_1$.

### Low temperature

Now $x\sim t\ll1$ for nearly all carriers. From $\Lambda_+=2\sqrt x\,(1-x/6+\dots)$,

$$W_+=2-\frac x3,\qquad A_+=\frac1x\left[\left(1+\frac{11x}6\right)-\left(1+\frac x2\right)\right]=\frac43$$

to the orders needed. On the next rung, the symmetry relation gives $A_-(x+1)=\frac43e^{1/t}x^{3/2}$, while $W_-(x+1)=2e^{1/t}\sqrt x$. Emission dominates there, apart from an exponentially narrow strip at threshold, so $\varphi(x+1)=\frac{A_-}{W_-}\varphi(x)=\frac{2x}3\varphi(x)$. Substitution yields

$$\left(2-\frac x3-\frac43\cdot\frac{2x}3\right)\varphi=\left(2-\frac{11x}9\right)\varphi=1,\qquad \varphi=\frac12\left(1+\frac{11x}{18}+\dots\right).$$

The weight is a gamma distribution of shape $5/2$ and scale $t$, with variance $5t^2/2$. Hence

$$r-1\simeq\left(\frac{11}{18}\right)^2\frac52t^2=\frac{605}{648}t^2 .$$

A slow electron waits for a phonon, absorbs it and promptly emits one. The waiting time is nearly independent of its energy, so $r\to1$. The ladder solved at $t=0.004$ and $0.008$, with the next order in $t$ extrapolated away, gives the coefficient 0.9326 against 0.9336. The range of the leading term is short: at $t=0.1$ it gives $r-1=0.0093$, while the full ladder gives 0.0063.

The weak-field condition tightens on cooling. The relaxation time tends to $1/(2\alpha\omega N)$ and grows as $e^{\theta/T}$, so the admissible field shrinks as $e^{-\theta/T}$.

### High temperature

For $t\gg1$ typical $x$ is large, $e^{1/t}\to1$, and $\varphi$ changes little between rungs. Replacing $\varphi(x\pm1)$ by $\varphi(x)$ leaves

$$\sqrt x\sum_\pm(W_\pm-A_\pm)=\frac{\Lambda_--\Lambda_+}{2x}+\sqrt{1+\frac1x}+\sqrt{1-\frac1x}\to2 .$$

The neglected differences are smaller by factors of order $\Lambda/x^2$ and $\Lambda/(xt)$. Therefore $\varphi=\sqrt x/2$. Since $\langle x\rangle=5t/2$ and $\langle\sqrt x\rangle=\sqrt t\,\Gamma(3)/\Gamma(5/2)=8\sqrt t/(3\sqrt\pi)$,

$$r\to\frac52\cdot\frac{9\pi}{64}=\frac{45\pi}{128}=1.1045 .$$

### The maximum

Between the limits the ladder is solved numerically. Energies $x=\epsilon+n$ with fixed $0<\epsilon<1$ form one tridiagonal system, and the averages integrate over $\epsilon$.

| $t$ | 0.1 | 0.2 | 0.3 | 0.5 | 0.7 | 1 | 2 | 5 | 20 |
|---|---|---|---|---|---|---|---|---|---|
| $r$ | 1.006 | 1.069 | 1.189 | 1.278 | 1.196 | 1.082 | 1.052 | 1.094 | 1.104 |

The largest value found is $r=1.281$ at $t=0.468$. It exceeds both limits, so a maximum lies between them.

Its size follows from the emission threshold. At the maximum, a share $p=0.489$ of the weight lies below $\hbar\omega$, with mean $\varphi=0.731$. Above $\hbar\omega$ the mean is 0.235. The overall mean is $0.489(0.731)+0.511(0.235)=0.478$, and the difference between the groups alone contributes

$$\frac{p(1-p)(0.731-0.235)^2}{0.478^2}=\frac{0.0615}{0.228}=0.27$$

to $r-1=0.28$. Nearly the whole excess is thus the contrast between electrons that must wait for absorption and electrons that can emit. At low $t$ the second group is nearly empty; at high $t$ the first group is nearly empty and emission is hardly faster than absorption.

The fall from the maximum overshoots: $r$ drops to about 1.04 near $t=1.5$ and then rises to its limit from below.

In-scattering matters here. Dropping $A_\pm$ at the same $t=0.468$ would give $r=1.473$.

An independent check follows electrons through randomly drawn collisions. Since $\varphi_1=\int_0^\infty e^{-L\tau}1\,d\tau$ and $\varphi_2=\int_0^\infty\tau e^{-L\tau}1\,d\tau$, the time moments of the velocity correlation give $r$ without solving a ladder. At $t=0.5$ this walk gives $r=1.276$, against 1.278 from the ladder.

### Cubic SiC at 600 K

Take rough typical values: $\hbar\omega=0.12$ eV, $m=0.35\,m_0$, $\varepsilon_\infty=6.5$ and $\varepsilon_s=9.7$. Then $\theta=1393$ K, $\alpha=0.32$, $t=600/1393=0.431$ and $N=0.109$, close to the maximum of $r$. The mobility $\mu=e\langle\varphi\rangle/(m\alpha\omega N)$ is about 380 cm²/Vs and $r=1.277$, so the Hall mobility $r\mu$ is about 490 cm²/Vs. Reading the density as $1/(e|R_H|)=n/r$ would make it 22% too low in this model.

Real SiC has other scattering. Acoustic and intervalley scattering are taken as isotropic, and ionized impurities as elastic, so each adds only a momentum-relaxation rate to the diagonal of $L$; the variance formula survives. The rough inputs are an acoustic potential of 10 eV, an elastic constant of 500 GPa, an intervalley coupling of $5\times10^8$ eV/cm with a 0.046 eV phonon, a mass density of 3.2 g/cm³, and $10^{16}$ cm⁻³ electrons and ionized donors.

| $T$ (K) | polar: $\mu$ (cm²/Vs), $r$ | all channels: $\mu$ (cm²/Vs), $r$ |
|---|---|---|
| 300 | 5100, 1.09 | 1300, 1.13 |
| 450 | 950, 1.21 | 450, 1.19 |
| 600 | 380, 1.28 | 230, 1.23 |
| 900 | 150, 1.22 | 100, 1.19 |

At 300 K polar scattering is only one of several comparable channels, and the others together lower the mobility about fourfold, so the pure polar $r$ should not be used there. Even the all-channel mobility is above the several hundred cm²/Vs that is a rough typical size for real layers, so the absolute mobilities are only rough estimates. The all-channel $r$ also depends on these inputs. Raising the intervalley phonon to 0.079 eV, doubling the acoustic potential, or doubling the intervalley coupling moves it between 1.20 and 1.26 at 600 K and between 1.09 and 1.28 at 300 K. Piezoelectric scattering is left out; a rough coupling lowers $r$ by about 0.01 at 600 K.

The band also has three ellipsoidal valleys, with roughly $m_l=0.68\,m_0$ and $m_t=0.25\,m_0$. Let $K=m_l/m_t=2.72$. If $\varphi$ depends on energy only, averaging over valleys gives $\sigma_{xx}\propto(2K+1)/(3K)$ and $\sigma_{xy}\propto(K+2)/(3K)$ in units of $m_t=1$. Their ratio $\sigma_{xy}/\sigma_{xx}^2$ multiplies $r$ by

$$\frac{3K(K+2)}{(2K+1)^2}=0.929 .$$

At 600 K this assumption gives $1.228\times0.929=1.14$, about half of the polar excess over one. Polar scattering does not quite obey it: the factor $1/q^2$ makes velocity along the heavy axis relax more slowly than velocity across it. This partly offsets the mass anisotropy and moves the factor towards one. Solving the ladder with the anisotropic kernel, expanded in spherical harmonics, gives at 600 K a ratio of longitudinal to transverse relaxation times of 1.27 and a factor 0.958 for polar scattering alone. With all channels it gives $r\approx1.17$ instead of 1.14.

Several further effects can be sized one by one. Screening is weak: the Debye wave number $\kappa$, with $\kappa^2=ne^2/(\varepsilon_s\varepsilon_0k_BT)$, and the phonon scale $k_0=\sqrt{2m\omega/\hbar}$ give $\kappa^2/k_0^2\approx3\times10^{-4}$. A field of 1 T, where $\mu B=0.04$, changes the polar $r$ by only $10^{-4}$. Degeneracy is measured by $n/N_c=2\times10^{-4}$, with $N_c$ the effective density of states. The polaron mass shift is about $\alpha/6=5\%$, and nonparabolicity is of order $2.5k_BT/(3\ \mathrm{eV})=4\%$, using a rough distance to the next band. These last two are order-of-magnitude estimates of relative changes of the mass; their effect on $r$ is not computed here. Added one at a time at 600 K, the acoustic, intervalley and impurity channels give $r=1.242$, 1.246 and 1.277.

One omission is not small. The level width from polar scattering, $\hbar\alpha\omega\,[N\Lambda_++(N+1)\Lambda_-]/\sqrt x$, is about 8 meV below the emission threshold but 40 to 60 meV for $1.2<x<2$. That is comparable to $k_BT=52$ meV and a third to a half of $\hbar\omega$. The golden-rule Boltzmann equation assumes sharp energies, so it is only marginal above threshold, and the sharp step that produces the maximum is smeared in the real crystal. The effect on $r$ is not computed here, and the SiC values should be read with that limit.

## Computed values

```
Hall factor r of the pure polar model, t = T/theta
t = 0.02  r = 1.0003
t = 0.05  r = 1.0017
t = 0.1   r = 1.0063
t = 0.15  r = 1.0249
t = 0.2   r = 1.0694
t = 0.3   r = 1.1889
t = 0.4   r = 1.2668
t = 0.5   r = 1.2782
t = 0.7   r = 1.1958
t = 1     r = 1.0817
t = 2     r = 1.0521
t = 5     r = 1.0937
t = 10    r = 1.1021
t = 20    r = 1.1040
t = 100   r = 1.1045; limit 45pi/128 = 1.1045
maximum: t = 0.468, r = 1.2808
r there without in-scattering = 1.4727
there: weight below phonon energy = 0.489
mean phi below, above = 0.731, 0.235 [1/(alpha omega N)]
(r-1)/t^2 at low t: ladder 0.9326, formula 0.9336
kernel: largest relative error = 1.1e-15
finite-field check: largest error in r = 4.6e-10
strong-field r at t = 0.5: 1.000000
t = 0.5: mean phi, walk 0.473, ladder 0.473
t = 0.5: r, walk 1.276, ladder 1.278
Cubic SiC, rough parameters
phonon energy = 0.120 eV, theta = 1393 K
mass = 0.35 m0; long., transv. = 0.68, 0.25 m0
eps_inf = 6.5, eps_static = 9.7, alpha = 0.320
acoustic potential = 10 eV, c_l = 500 GPa
intervalley = 5.0e+08 eV/cm, phonon 0.046 eV
mass density = 3.2 g/cm3, n = 1e+16 cm^-3
polar only | all channels: mobility in cm2/Vs, r (isotropic mass)
300 K t=0.215: 5113, 1.087 | 1273, 1.133
450 K t=0.323: 953, 1.213 | 453, 1.191
600 K t=0.431: 385, 1.277 | 226, 1.228
900 K t=0.646: 150, 1.223 | 101, 1.192
At 600 K: N = 0.1089, polar Hall mobility = 491 cm2/Vs
polar + acoustic: 296 cm2/Vs, r = 1.242
polar + intervalley: 276 cm2/Vs, r = 1.246
polar + impurity: 377 cm2/Vs, r = 1.277
ellipsoid factor = 0.929, all-channel r times it = 1.140
polar r at 1 T = 1.2768, zero field 1.2769; mu*B = 0.0385
degeneracy n/Nc = 2.3e-04; polaron mass shift alpha/6 = 0.053
nonparabolicity: 2.5 kT / (3 eV band distance) = 0.043
```
